# Radial moments of hydrogenic atoms and the discrete Chebyshev polynomials: verification in Python

```python
# Hydrogenic radial moments, atomic units. m=n-l-1, al=2l+1, s=k+1.
# (A) <r^k> = (n/2Z)^k/(2n) Gamma(al+s+1)/Gamma(al+1) 3F2(-m,-s,s+1;1,al+1;1)
# (B) 2n (2Z/n)^(s-1) <r^(s-1)> = t_s(m,-al) = t_s(n+l,al),
#     t_s(x,N) = s! Delta^s [C(x,s) C(x-N,s)]  (discrete Chebyshev polynomial)
# (C) Kramers: (s+1)<r^s>/n^2-(2s+1)<r^(s-1)>/Z+(s/4)(al^2-s^2)<r^(s-2)>/Z^2=0
# Also: generating function, inversion, orthogonality in n, edge case,
# Kepler limit, and the core-polarisation shift of Na 10g.
from fractions import Fraction as Fr
from functools import lru_cache
from math import factorial as fac, comb
import numpy as np, sympy as sp, mpmath as mp
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
X = sp.Symbol('X')

@lru_cache(None)
def lag_sq(m, al):  # ascending coefficients of the squared Laguerre polynomial
    p = sp.Poly(sp.assoc_laguerre(m, al, X), X)**2
    return [Fr(int(c.p), int(c.q)) for c in p.all_coeffs()[::-1]]
def raw(n, l, k):
    return sum(c*fac(2*l+2+k+i) for i, c in enumerate(lag_sq(n-l-1, 2*l+1)))
def mom(n, l, k):  # exact moment from the integral, Z=1
    return Fr(n, 2)**k*raw(n, l, k)/raw(n, l, 0)
def poch(a, j):
    r = 1
    for i in range(j):
        r = r*(a+i)
    return r
def terms(m, s, al):
    return [Fr(poch(-m, j)*poch(-s, j)*poch(s+1, j), fac(j)**2*poch(al+1, j)) for j in range(m+1)]
def formula(n, l, k):
    return Fr(n, 2)**k/(2*n)*Fr(fac(2*l+k+2), fac(2*l+1))*sum(terms(n-l-1, k+1, 2*l+1))
def binom(x, s):
    return Fr(poch(x-s+1, s), fac(s))
def tdef(s, x, N):
    return fac(s)*sum((-1)**(s-i)*comb(s, i)*binom(x+i, s)*binom(x+i-N, s) for i in range(s+1))

# exact tests against the integral
for n in range(1, 8):
    for l in range(n):
        al, m = 2*l+1, n-l-1
        assert raw(n, l, 0) == Fr(2*n*fac(n+l), fac(m))
        for k in range(-2*l-2, 7):
            assert mom(n, l, k) == formula(n, l, k)
        for s in range(8):
            T = 2*n*Fr(2, n)**(s-1)*mom(n, l, s-1)
            assert T == tdef(s, m, -al) == tdef(s, n+l, al)
        for s in range(-2*l, 7):
            assert (s+1)*mom(n, l, s)/n**2-(2*s+1)*mom(n, l, s-1)+Fr(s*(al*al-s*s), 4)*mom(n, l, s-2) == 0
        for s in range(2*l+1):
            assert mom(n, l, -s-2) == Fr(2, n)**(2*s+1)*Fr(fac(2*l-s), fac(2*l+s+1))*mom(n, l, s-1)
        c2 = Fr(2, n)**(2*l+3)*lag_sq(m, al)[0]/raw(n, l, 0)
        assert (4*l+1)*mom(n, l, -2*l-2)-2*l*mom(n, l, -2*l-1)/n**2 == al*al*c2/2

# real powers by quadrature
mp.mp.dps = 30
def mom_quad(n, l, Z, k):
    co = [mp.mpf(c.numerator)/c.denominator for c in lag_sq(n-l-1, 2*l+1)[::-1]]
    b = mp.mpf(2*Z)/n
    I = lambda p: mp.quad(lambda r: r**(2*l+2+p)*mp.exp(-b*r)*mp.polyval(co, b*r),
                          [q/b for q in (0, 1, 5, 15, 40, 100, 200)])
    return I(k)/I(0)
for n, l, Z, s in [(3, 1, 1, '0.7'), (4, 2, 3, '-3.3'), (5, 0, 2, '-0.5')]:
    s = mp.mpf(s); al = 2*l+1
    q = {d: mom_quad(n, l, Z, s-d) for d in (0, 1, 2)}
    for d in q:
        k = s-d
        f = (mp.mpf(n)/(2*Z))**k/(2*n)*mp.gamma(al+k+2)/fac(al)*mp.hyp3f2(-(n-l-1), -k-1, k+2, 1, al+1, 1)
        assert abs(f/q[d]-1) < 1e-10
    t3 = [(s+1)*q[0]/n**2, -(2*s+1)*q[1]/Z, s/4*(al*al-s*s)*q[2]/Z**2]
    assert abs(sum(t3)) < 1e-10*max(map(abs, t3))

# bilinear and diagonal generating functions (series cut at order 30, arguments <= 0.2)
mp.mp.dps = 60
al, s, M = 3, mp.mpf('1.37'), 30
G = [mp.gamma(al+s+1+i) for i in range(2*M+1)]
co = [[mp.mpf((-1)**j*comb(m+al, m-j))/fac(j) for j in range(m+1)] for m in range(M+1)]
assert abs(mp.polyval(co[7][::-1], 2)-mp.laguerre(7, al, 2)) < 1e-40
t, u, w = mp.mpf('0.2'), mp.mpf('-0.1'), mp.mpf('0.2')
A = [sum(co[m][j]*t**m for m in range(j, M+1)) for j in range(M+1)]
B = [sum(co[m][j]*u**m for m in range(j, M+1)) for j in range(M+1)]
bil = sum(A[i]*B[j]*G[i+j] for i in range(M+1) for j in range(M+1))
assert abs(bil/(G[0]*((1-t)*(1-u))**s*(1-t*u)**(-al-s-1))-1) < 1e-14
dia = sum(w**m*sum(a*b*G[i+j] for i, a in enumerate(co[m]) for j, b in enumerate(co[m])) for m in range(M+1))
assert abs(dia/(G[0]*(1-w)**(-al-s-1)*mp.hyp2f1(-s, -s, 1, w))-1) < 1e-14
assert abs(dia/(G[0]*(1-w)**(-al-1)*mp.legendre(s, (1+w)/(1-w)))-1) < 1e-14
mp.mp.dps = 20

# symbolic identities
S, a_, x_, N_, m_ = sp.symbols('S a x N m')
c = lambda j, z: sp.Integer(1)*poch(-z, j)*poch(z+1, j)/fac(j)**2 if j >= 0 else 0
for j in range(6):
    assert sp.expand(sum(c(i, S)*(-1)**i*poch(i-S, j-i)/fac(j-i) for i in range(j+1))
                     - sp.Integer(1)*poch(-S, j)**2/fac(j)**2) == 0
    assert sp.expand((S+1)*(a_+S+1)*c(j, S+1)+S*(a_-S)*c(j, S-1)
                     - (2*S+1)*((2*j+a_+1)*c(j, S)-2*(a_+j)*c(j-1, S))) == 0
    assert sp.expand(m_*poch(-m_, j)-j*poch(-m_, j)+poch(-m_, j+1)) == 0
    if j:
        g = c(j-1, S)/j**2
        assert sp.expand(c(j, S+1)+(S+j+1)*(S+j)*g) == 0
        assert sp.expand(c(j, S)-(j-1-S)*(S+j)*g) == 0
        assert sp.expand(c(j, S-1)-(j-1-S)*(S-j)*g) == 0
px, pN, one = sp.Poly(x_, x_, N_), sp.Poly(N_, x_, N_), sp.Poly(1, x_, N_)
tp = [sum((one*poch(px+i-s+1, s)*poch(px-pN+i-s+1, s)*((-1)**(s-i)*comb(s, i))
           for i in range(s+1)), 0*one)*sp.Rational(1, fac(s)) for s in range(6)]
for s in range(6):
    h = sum((one*poch(-px, j)*poch(1-pN+j, s-j)*c(j, s) for j in range(s+1)), 0*one)
    assert (tp[s]-h).is_zero
for s in range(1, 5):
    assert ((s+1)*tp[s+1]-(2*s+1)*(2*px-pN+1)*tp[s]+s*(pN**2-s*s)*tp[s-1]).is_zero

# moments at physical n, continued by interpolation to n=-l..l
def continued(l, s, y):
    ns = range(l+1, l+s+2); tot = 0
    for p in ns:
        v = 2*p*Fr(2, p)**(s-1)*mom(p, l, s-1)
        for q_ in ns:
            if q_ != p:
                v *= Fr(y-q_, p-q_)
        tot += v
    return tot
for l in (1, 2, 3):
    V = [[continued(l, s, y) for y in range(-l, l+1)] for s in range(2*l+3)]
    for s in range(2*l+3):
        assert any(V[s]) == (s <= 2*l)
        assert V[s][::-1] == [(-1)**s*v for v in V[s]]
        for s2 in range(s):
            assert sum(p*q_ for p, q_ in zip(V[s], V[s2])) == 0

# Kepler limit
def kepler(n, l, k):
    e = mp.sqrt(1-((l+mp.mpf(1)/2)/n)**2)
    v = mp.mpf(n)**(2*k)*mp.quad(lambda E: (1-e*mp.cos(E))**(k+1), [0, mp.pi])/mp.pi
    leg = (mp.mpf(n)/2)**k/(2*n)*(2*l+1)**(k+1)*mp.legendre(k+1, mp.mpf(2*n)/(2*l+1))
    assert abs(v/leg-1) < 1e-14
    return float(v), float(e)
err = [kepler(n, l, 3)[0]/float(formula(n, l, 3))-1 for n, l in ((10, 4), (30, 13))]
assert 8.5 < err[0]/err[1] < 9.5

# Na+ dipole polarisability, finite-field RHF, even-tempered uncontracted bases
def polar(e0, ratio, counts, F=0.01):
    bas = [[L, [e0*ratio**i, 1.0]] for L, nn in enumerate(counts) for i in range(nn)]
    mol = gto.M(atom='Na 0 0 0', basis={'Na': bas}, charge=1, verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    E0 = mf.kernel(); assert mf.converged
    z = mol.intor('int1e_r')[2]; h = mf.get_hcore()+F*z; dm = mf.make_rdm1()
    mf.get_hcore = lambda *args: h
    E1 = mf.kernel(dm); assert mf.converged
    aE, aD = -2*(E1-E0)/F**2, -np.sum(mf.make_rdm1()*z)/F
    assert abs(aE/aD-1) < 1e-3
    return aE, aD, E0
ad, adD, E0 = polar(0.1, 2.2, (18, 12, 6))
ad2 = polar(0.07, 2.6, (15, 10, 6))[0]
assert abs(ad/ad2-1) < 1e-2

# radial Hamiltonian diagonalised in a basis whose exponent is not 1/n
n, l, nb, be = 10, 4, 40, 0.25
a = 2*l+2
xq, wq = roots_genlaguerre(60, a-4)
P, D = [], []
for j in range(nb):
    cj = np.exp(0.5*(gammaln(j+1)-gammaln(j+a+1)))*np.sqrt(wq)
    L = eval_genlaguerre(j, a, xq); dL = -eval_genlaguerre(j-1, a+1, xq) if j else 0*xq
    P.append(cj*L); D.append(cj*((l+1-xq/2)*L+xq*dL))
P, D = np.array(P), np.array(D)
R = lambda p: (P*xq**(4+p))@P.T/be**p
H = 0.5*be**2*(D*xq**2)@D.T+0.5*l*(l+1)*R(-2)-R(-1)
ev, vec = eigh(H, R(0)); v = vec[:, n-l-1]
assert abs(ev[n-l-1]+0.5/n**2) < 1e-10
for k in range(-4, 4):  # round-off in the eigenvector is amplified by r^-4
    assert abs(v@R(k)@v/float(formula(n, l, k))-1) < 1e-6
dE_full = eigh(H-0.5*ad*R(-4), R(0))[0][n-l-1]-ev[n-l-1]
dE = -0.5*ad*float(formula(n, l, -4))
assert abs(dE_full/dE-1) < 1e-2 and dE_full < dE

al, m = 2*l+1, n-l-1
print(f"Na 10g: n={n} l={l} Z=1 m={m} alpha={al} x=n+l={n+l}")
tm = terms(m, 2, al)[:3]
print("3F2 terms, s=2:", ", ".join(map(str, tm)), "; sum =", sum(tm), "; (al+1)_2 =", poch(al+1, 2))
for s in range(5):
    print(f"t_{s} = {tdef(s, n+l, al)}")
for k in range(-4, 4):
    print(f"<r^{k}> = {formula(n, l, k)} = {float(formula(n, l, k)):.7e} bohr^{k}")
print(f"<r> = {float(formula(n, l, 1))*pc['Bohr radius'][0]*1e9:.4f} nm")
print("Kramers s=2 terms (bohr^2):", 3*mom(n, l, 2)/n**2, -5*mom(n, l, 1), Fr(2*(al*al-4), 4))
print(f"inversion factor s=2: {float(Fr(2, n)**5*Fr(fac(2*l-2), fac(2*l+3))):.7e} bohr^-5")
print("t_2 continued to n=-4..4 (l=4):", [int(continued(l, 2, y)) for y in range(-l, l+1)])
kv, e = kepler(n, l, 3)
print(f"Kepler: A = {n*n} bohr, e = {e:.6f}, <r^3> = {kv:.7e} bohr^3")
print(f"Kepler rel. error (10,4) {err[0]:.4e}; (30,13) {err[1]:.4e}; ratio {err[0]/err[1]:.3f}")
print("RHF basis 18s12p6d, exponents 0.1*2.2^i bohr^-2, field 0.01 a.u.")
print(f"E(Na+, RHF) = {E0:.4f} hartree")
print(f"alpha_d energy {ad:.4f}, dipole {adD:.4f} bohr^3")
print(f"alpha_d check basis 15s10p6d, 0.07*2.6^i: {ad2:.4f} bohr^3")
MHz = pc['hartree-hertz relationship'][0]/1e6
print(f"unperturbed E = {ev[n-l-1]:.8f} hartree")
print(f"first-order shift = {dE:.4e} hartree = {dE*MHz:.1f} MHz")
print(f"diagonalised shift = {dE_full:.4e} hartree; ratio = {dE_full/dE:.5f}")
print(f"quantum defect = {-n**3*dE:.4e}")
print("PASS")
```

Running it gives:

```
Na 10g: n=10 l=4 Z=1 m=5 alpha=9 x=n+l=14
3F2 terms, s=2: 1, 3, 12/11 ; sum = 56/11 ; (al+1)_2 = 110
t_0 = 1
t_1 = 20
t_2 = 560
t_3 = 17640
t_4 = 587160
<r^-4> = 1/1237500 = 8.0808081e-07 bohr^-4
<r^-3> = 1/90000 = 1.1111111e-05 bohr^-3
<r^-2> = 1/4500 = 2.2222222e-04 bohr^-2
<r^-1> = 1/100 = 1.0000000e-02 bohr^-1
<r^0> = 1 = 1.0000000e+00 bohr^0
<r^1> = 140 = 1.4000000e+02 bohr^1
<r^2> = 22050 = 2.2050000e+04 bohr^2
<r^3> = 3669750 = 3.6697500e+06 bohr^3
<r> = 7.4085 nm
Kramers s=2 terms (bohr^2): 1323/2 -700 77/2
inversion factor s=2: 5.7720058e-09 bohr^-5
t_2 continued to n=-4..4 (l=4): [56, 14, -16, -34, -40, -34, -16, 14, 56]
Kepler: A = 100 bohr, e = 0.893029, <r^3> = 3.6310023e+06 bohr^3
Kepler rel. error (10,4) -1.0559e-02; (30,13) -1.1837e-03; ratio 8.920
RHF basis 18s12p6d, exponents 0.1*2.2^i bohr^-2, field 0.01 a.u.
E(Na+, RHF) = -161.6765 hartree
alpha_d energy 0.9450, dipole 0.9450 bohr^3
alpha_d check basis 15s10p6d, 0.07*2.6^i: 0.9451 bohr^3
unperturbed E = -0.00500000 hartree
first-order shift = -3.8180e-07 hartree = -2512.2 MHz
diagonalised shift = -3.8216e-07 hartree; ratio = 1.00093
quantum defect = 3.8180e-04
PASS
```
